Linear Rashba Splitting from p Orbitals in Ferroelectric GeTe

**1. One p shell**

Consider one p shell in a crystal with a threefold axis n. Let p_z, directed along n, lie an energy Δ above p_x and p_y. Near a time-reversal-invariant wavevector, measure the wavevector q from that point, with q perpendicular to n. Suppose that the orbitals mix according to

H_zα = iγq_α,  H_αz = −iγq_α,  α = x, y.  (1)

The three orbitals have the same parity about their own site. An inversion centre there would make H_zα even in q and forbid (1). Time reversal requires H(−q) = H(q)* for the real orbitals, which an imaginary odd term satisfies. Thus γ measures broken inversion symmetry.

Add the spin-orbit coupling λL·S and define

p_+ = −(p_x + ip_y)/√2,  p_− = (p_x − ip_y)/√2.  (2)

The ladder operators give ⟨p_+↓|L·S|p_z↑⟩ = ½·√2 = 1/√2. To first order in λ, the upper doublet is therefore

|+⟩ = |z↑⟩ + c|p_+↓⟩,  |−⟩ = |z↓⟩ + c|p_−↑⟩,  c = λ/(√2Δ).  (3)

Equation (1) conserves spin, so it connects z↑ with p_−↑ and p_+↓ with z↓. Write q_− = q_x − iq_y. From (2),

H_z− = iγq_−/√2,
H_+z = −(−iγ)q_−/√2 = iγq_−/√2.

The two paths add:

⟨+|H|−⟩ = c(H_z− + H_+z) = i(γλ/Δ)q_−.  (4)

The Rashba Hamiltonian

H_R = α(σ_x q_y − σ_y q_x)  (5)

has upper-right element α(q_y + iq_x) = iαq_−. Hence α = γλ/Δ, and the energies are ±|α|q. Orbital mixing alone leaves spin degeneracy; spin-orbit coupling converts it into a spin splitting. It remains to find γ in GeTe and to remove the restriction to weak coupling.

**2. Orbital mixing in the distorted lattice**

Take a rocksalt lattice with Te at the origin and Ge at R = s(a/2)e_i, where s = ±1 and e_i are the cubic axes. Displace the Ge sublattice relative to Te by u along n = (1,1,1)/√3, so that a bond becomes r = R + un. The accompanying rhombohedral strain is omitted here and sized later. Since n·e_i = 1/√3,

d_s² = a²/4 + s au/√3 + u².  (6)

Positive u makes the three s = +1 bonds long and the other three short. The two-centre p–p hopping matrix is

V(r) = V_πs 1 + W_s r rᵀ/d_s²,  W_s = V_σs − V_πs.  (7)

Both hopping strengths are assumed to vary as d⁻². Thus V_πs = V_π(a/2d_s)² and W_s = W(a/2d_s)², where W = V_σ − V_π at bond length a/2.

Use Bloch phases of the undisplaced sites. The Te–Ge block is T(k) = Σ exp(ik·R)V(r). The point of interest is Z = (π/a)(1,1,1), at the zone face on the polar axis. There exp(iZ·R) = is, so opposite bonds enter with opposite signs and cancel when u = 0. This expresses the opposite parity of Te and Ge p Bloch states at Z in the undistorted crystal.

For finite u, sum first over the three axes. Because Σe_i e_iᵀ = 1 and Σe_i = √3n,

Σ_i r rᵀ = (a²/4)1 + (s√3au + 3u²)nnᵀ.  (8)

Consequently T(Z) = iD, with D diagonal in the axes x, y, n, where x = (2,−1,−1)/√6 lies in a mirror plane and y = n × x:

D_⊥ = Σ_s s[3V_πs + W_s a²/(4d_s²)],
D_z = D_⊥ + Σ_s sW_s(s√3au + 3u²)/d_s².  (9)

For small u, (a/2d_s)² ≈ 1 − 4su/(√3a). The term in W_s a²/(4d_s²) contains this factor twice, and the sum over s doubles the odd part. Therefore

D_⊥ ≈ −(8u/√3a)(3V_π + 2W),
D_z ≈ (8u/√3a)(W − 3V_π).  (10)

Had only the bond lengths changed, with directions held along e_i, both components would have been −(8u/√3a)(3V_π + W). Bond rotation produces their difference.

Now set k = Z + q. The phase expands as is(1 + iq·R), and its linear part is −s q·R = −aq_i/2. Thus the linear hopping is

M = −(a/2)Σ_{s,i} q_i V(r).  (11)

It is real and symmetric. For α = x or y, n·r = sa/(2√3) + u and e_α·r = s(a/2)(e_α)_i. Using Σ_i q_i(e_α)_i = q_α gives

M_zα = M_αz = −wq_α,
w = (a²/4)Σ_s W_s[a/(2√3) + su]/d_s².  (12)

As u → 0, w → aW/√3. Under u → −u, interchanging s = ±1 shows that D is odd and w is even.

On each sublattice X, include a second-neighbour coupling between different cubic p orbitals, (Δ_X/3)sin(k_i a/2)sin(k_j a/2). At Z both sines equal one. The levels are then e_z = ε_X + 2Δ_X/3 and e_⊥ = ε_X − Δ_X/3. Each sine has zero first derivative at Z, so this coupling adds nothing linear in q.

**3. The Rashba coefficient at arbitrary coupling**

At Z, the angular momentum j_z about n labels the states. In the basis (p_z↑, p_+↓), with j_z = +1/2, the site matrix is

h_X = [[e_z, λ_X/√2], [λ_X/√2, e_⊥ − λ_X/2]].  (13)

Its last entry uses ⟨p_+↓|L·S|p_+↓⟩ = −1/2. Write the state as

|+⟩ = a_z|Te z↑⟩ + a_+|Te p_+↓⟩ − i(b_z|Ge z↑⟩ + b_+|Ge p_+↓⟩).  (14)

With a = (a_z, a_+), b = (b_z, b_+) and D = diag(D_z, D_⊥), the Te rows become h_Te a + iD(−ib) = Ea. The Ge rows are −iDa − ih_Ge b = −iEb. Multiplying the latter by i gives the real eigenproblem

h_Te a + Db = Ea,  Da + h_Ge b = Eb.  (15)

The amplitudes can therefore be chosen real, normalized by a² + b² = 1.

Time reversal maps ↑ to ↓, ↓ to −↑, and p_+ to −p_−. It also changes the sign of Ge Bloch orbitals, because their site phases at Z are ±i, while those of Te are ±1. This sign cancels the conjugation of −i in (14), giving

|−⟩ = a_z|Te z↓⟩ + a_+|Te p_−↑⟩ − i(b_z|Ge z↓⟩ + b_+|Ge p_−↑⟩).  (16)

Apply degenerate perturbation theory to M. Spin conservation leaves M_z− = −wq_−/√2 and M_+z = +wq_−/√2. Collecting the Te-to-Ge and Ge-to-Te terms,

⟨+|M|−⟩ = −ia_z b_+M_z− − ia_+b_z M_+z + ib_z a_+M_z− + ib_+a_z M_+z
= i(a_z b_+ − a_+b_z)(M_+z − M_z−)
= i√2w(a_z b_+ − a_+b_z)q_−.  (17)

In each diagonal element, the Te–Ge term and its conjugate carry factors −i and +i and cancel. Comparison with (5) yields

α = √2w(a_z b_+ − a_+b_z).  (18)

Within this lattice model, (18) holds at any displacement and spin-orbit strength, provided the doublet is separated from others at Z. It gives the slope at q = 0; higher powers of q are outside it.

The bracket is the signed area spanned by the Te and Ge amplitude vectors. It vanishes if they are parallel. Broken inversion and spin-orbit coupling are both necessary, but the two sites must also mix p_z with p_+ differently.

Two absences follow from the same calculation. For q along n, threefold symmetry makes M diagonal, so M_z− and M_+z vanish and there is no linear splitting. The j_z = ±3/2 states contain p_+↑ and p_−↓, respectively. Their opposite spins prevent M from connecting them, so in this model they too have no linear splitting. For q perpendicular to n this is required by symmetry. For q along n it is not: +3/2 and −3/2 have the same eigenvalue under the threefold rotation, and the point group with time reversal allows one term linear in q along n, which the spin-conserving p hopping does not produce.

**4. Two weak-coupling limits**

First let displacement and spin-orbit coupling both be small. For a band that begins as Te p_z, define g_ν = e_z^Te − e_ν^Ge, with ν = z or ⊥. To the required order, (15) gives

a_z = 1,  a_+ = λ_Te/(√2Δ_Te),
b_z = D_z/g_z,  b_+ = (D_⊥a_+ + λ_Ge b_z/√2)/g_⊥.  (19)

Substitution in (18) gives

α ≈ γλ_Te/Δ_Te + wλ_Ge D_z/(g_z g_⊥),
γ = w(D_⊥/g_⊥ − D_z/g_z).  (20)

This γ is the mixing in (1). Indeed, eliminating Ge gives an effective zx element [iD_z(−wq_x)/g_z] + [(−wq_x)(−iD_⊥)/g_⊥] = iγq_x. If the Ge p levels are degenerate, γ is proportional to D_⊥ − D_z. At first order in u, (10) then makes γ a consequence of bond rotation.

Next keep λ small but allow D to be large. Without spin-orbit coupling, p_z on the two sites forms a two-level problem. Its lower state has a_z = cosθ and b_z = −sinθ, where

tan2θ = 2D_z/(e_z^Ge − e_z^Te).  (21)

Let E be its energy, and abbreviate t = E − e_⊥^Te and g = E − e_⊥^Ge. The first-order equations for a_+ and b_+ are

ta_+ − D_⊥b_+ = λ_Te cosθ/√2,
−D_⊥a_+ + gb_+ = −λ_Ge sinθ/√2.  (22)

With P = tg − D_⊥², solving the pair gives

a_+ = (gλ_Te cosθ − D_⊥λ_Ge sinθ)/(√2P),
b_+ = (D_⊥λ_Te cosθ − tλ_Ge sinθ)/(√2P).

Equation (18) becomes

α ≈ (w/P){λ_Te cosθ[D_⊥cosθ + g sinθ] − λ_Ge sinθ[t cosθ + D_⊥sinθ]}.  (23)

Its linear growth with u at small displacement gives way to saturation of the p_z mixing and to changing energy denominators. The expansion in λ requires the spin-orbit matrix elements to be small compared with the separation from the p_⊥ states.

**5. Numbers in the regime of GeTe**

Use rough parameters a = 6.00 Å, u = 0.250 Å, V_σ = 1.90 eV and V_π = −0.40 eV. The mean Te and Ge p levels are 0 and 1.50 eV. Set Δ_Te = 1.00 eV, Δ_Ge = 0, λ_Te = 0.60 eV and λ_Ge = 0.15 eV. The short and long bonds are 2.86 and 3.15 Å.

Equation (10), with 8u/(√3a) = 0.1925 and W = 2.30 eV, gives

D_⊥ ≈ −0.1925(−1.20 + 4.60) = −0.654 eV,
D_z ≈ 0.1925(2.30 + 1.20) = 0.674 eV.

The finite-displacement values from (9) are −0.653 and 0.674 eV. Equation (12) gives w = 7.86 eV Å, compared with 7.97 eV Å as u → 0.

For the highest valence doublet, (15) gives

a_z = 0.8142,  a_+ = 0.2227,
b_z = −0.5022,  b_+ = 0.1878.

Equation (18) then reads

α = √2 × 7.856[0.8142 × 0.1878 − 0.2227 × (−0.5022)]
= 2.94 eV Å = 0.294 eV nm.

Diagonalizing the full 12 × 12 lattice Hamiltonian near Z gives the same slope, 2.94 eV Å.

The doubly weak law is much less accurate here. With g_z = g_⊥ = 0.667 − 1.500 = −0.833 eV, γ is 12.7 eV Å and (20) gives

α ≈ 12.70 × 0.60 + 7.97 × 0.15 × 0.674/0.833² = 8.78 eV Å.

Equation (23) locates the error. Equation (21) gives θ = 29.1°, and the lower p_z energy is E = 0.291 eV. Hence t = 0.624 eV, g = −1.209 eV and P = −1.181 eV². The Te and Ge contributions in braces are −0.608 and −0.017 eV², so α ≈ 7.86 × 0.625/1.181 ≈ 4.2 eV Å. Treating D without expansion removes most of the excess. The remaining difference from 2.94 eV Å comes from higher orders in spin-orbit coupling.

The same saturation appears when only u is varied: α is 1.47, 2.59 and 2.94 eV Å at u = 0.050, 0.125 and 0.250 Å. Halving the displacement from its example value thus lowers α by 12%, not by half. Beyond a broad maximum near 0.25–0.30 Å, α falls slowly, to 2.81 eV Å at u = 0.50 Å. Setting λ_Ge to zero, with everything else fixed, lowers it by 9%.

**6. Spin reversal and the range of the linear law**

In the doublet (14), (16), an in-plane spin operator connects the p_z parts. The p_+↓ and p_−↑ parts do not contribute because their orbitals are orthogonal. The physical in-plane spin is therefore the pseudospin multiplied by

a_z² + b_z² = 0.663 + 0.252 = 0.915.  (24)

For q along +x, (5) is −αqσ_y. With α > 0, the upper branch has ⟨σ_y⟩ = −0.915. Reversing u changes D to −D; (15) is then satisfied with b changed to −b. Hence α and the spin reverse, while the splitting is unchanged. The full calculation gives ⟨σ_y⟩ = +0.915 after this reversal.

The linear law requires wq to remain small compared with the separation of neighbouring doublets. The nearest valence doublet, with j_z = 3/2, lies 0.63 eV below the one considered. Along x, the splitting differs from 2αq by 10% at q ≈ 0.037 Å⁻¹, where wq ≈ 0.29 eV. At q = 0.05 Å⁻¹ the splittings along x and y are 0.244 and 0.246 eV, while the linear law gives 0.294 eV. Directional anisotropy is small there, but nonlinearity is not.

The upper valence branch reaches its maximum along x at q = 0.073 Å⁻¹, 0.175 eV above Z. A parabola E = αq − βq² would have its maximum at k_R = α/(2β), with height E_R = αk_R/2, so that α = 2E_R/k_R. Applied to the computed maximum, this ratio gives 2 × 0.175/0.073 = 4.8 eV Å, well above the true slope of 2.94 eV Å. The band is not parabolic over this interval, and the two definitions must not be interchanged.

**7. Comparison with real GeTe**

Bulk GeTe is a strong Rashba material, with reported coefficients of roughly a few eV Å. Such values are often quoted as 2E_R/k_R, for which the model gives 4.8 eV Å along x, rather than as the slope at Z, here 2.94 eV Å. Both lie in that range, but the model's rough parameters were not derived from a measured sample. Its 1.26 eV gap is the direct gap at Z, not the fundamental gap, which in real GeTe is roughly half as large. In the model Z is not the valence maximum: at the other three zone-face points the top valence level lies 0.31 eV higher and the direct gap is 0.79 eV, and this ordering of valleys was not fitted to GeTe. Adding explicit s shells, with Te and Ge s levels at −10.0 and −6.5 eV, no s–s hopping, an s–p hopping of 1.20 eV at bond length a/2, and with the undistorted p_z levels at Z held fixed in the absence of spin-orbit coupling, lowers α to 2.44 eV Å, or by 17%. This is the largest change among the structural and orbital corrections considered, and it grows with the s–p hopping. Its size is uncertain: a Ge s level of −5 or −8 eV gives 2.21 or 2.59 eV Å, and an added s–s hopping of −1.12 eV gives 2.34 eV Å. A 4% lattice stretch along n lowers it by 2% at fixed in-plane spacing and by 0.5% at fixed volume; changing Δ_Ge to −0.5 or +0.5 eV gives 2.92 or 3.04 eV Å.

Real GeTe is usually heavily p-doped by Ge vacancies. For 5 × 10²⁰ holes per cm³, four equal spherical valleys, each with two degenerate spin states, would give k_F = 0.155 Å⁻¹. The true valleys are unequal, nonspherical and spin-split, but this estimate lies far beyond the linear range. Transport in such material therefore needs the full bands, even though (18) gives their slope at Z. The thermal energy at 300 K, 0.026 eV, is small compared with the band's rise of 0.175 eV along x and 0.186 eV along y. Heating also reduces the ferroelectric displacement, an effect not included at fixed u. Polarization reversal in a device reverses the spin texture as derived here if it produces the opposite displacement throughout the region probed. Domains with the opposite displacement contribute opposite textures. In domains polar along another ⟨111⟩ axis, the spin at the same wavevector generally points along a different line, so the texture as a whole is not simply reversed. An exception occurs for wavevectors in a mirror plane containing both polar axes: there, wherever the band is nondegenerate, the spins in both domains are normal to that plane, and hence parallel or opposite.

The numerical output lists the inputs and results used in this section.

Calculated quantities

```
lattice constant a = 6.00 A, displacement u = 0.250 A
short and long bonds = 2.863, 3.151 A
V_sigma, V_pi at a/2 = 1.90, -0.40 eV
Ge p level above mean Te p level = 1.50 eV
trigonal splitting Te, Ge = 1.00, 0.00 eV
lambda Te, Ge = 0.60, 0.15 eV
D_perp, D_z (finite u) = -0.6533, 0.6744 eV
D_perp, D_z (first order) = -0.6543, 0.6736 eV
w (finite u), w (u to 0) = 7.856, 7.967 eV A
a_z, a_plus = 0.8142, 0.2227
b_z, b_plus = -0.5022, 0.1878
valence doublet at Z: E = 0.3668 eV
j_z = 3/2 valence doublet at Z: E = -0.2652 eV
gap at Z = 1.263 eV
alpha from formula = 2.9415 eV A = 0.29415 eV nm
|alpha| from full spectrum = 2.9415 eV A
orbital mixing gamma, weak coupling = 12.696 eV A
alpha, weak-coupling law at these numbers = 8.777 eV A
in-plane spin weight a_z^2 + b_z^2 = 0.9151
spin along y, upper branch, +u and -u = -0.9151, 0.9151
alpha at u = 0.050 A: 1.4701 eV A
alpha at u = 0.125 A: 2.5866 eV A
alpha with lambda Ge = 0: 2.6887 eV A
linear law off by 10 % along x at q = 0.037 1/A
band maximum along x: q = 0.073 1/A, 0.1750 eV above Z
band maximum along y: q = 0.081 1/A, 0.1862 eV above Z
splitting at q = 0.05 1/A along x = 0.2439 eV
splitting at q = 0.05 1/A along y = 0.2456 eV
linear law at q = 0.05 1/A = 0.2942 eV
Size of neglected effects:
s shells: V_sp = 1.20 eV, levels Te -10.0, Ge -6.5 eV
|alpha| with explicit s shells = 2.4448 eV A
spin along y with s shells = -0.9345
|alpha| with lattice stretch 0.04 along n = 2.8831 eV A
alpha with Ge trigonal splitting -0.5 eV = 2.9172 eV A
alpha with Ge trigonal splitting +0.5 eV = 3.0423 eV A
thermal energy at 300 K = 0.0259 eV
hole density = 5.0e+20 cm^-3, k_F (4 equal spherical valleys) = 0.155 1/A
```
